# Dimeric precursor vapour in a Knudsen effusion measurement: test program

```python
# Result under test: a mass-loss Knudsen effusion record of a purely dimeric
# vapour, analysed with the monomer molar mass M1, gives P_app = sqrt(2) * P.
# Symbols: P true vapour pressure, P_app pressure inferred with M1,
# G mass flux through the orifice, n number density, T temperature,
# x mole fraction of dimer in the vapour. SI units inside, lab units in print.
import numpy as np
from scipy.constants import k, R, N_A, e, sigma, torr, bar
from scipy.integrate import quad
from scipy.optimize import brentq

rng = np.random.default_rng(7)


def wall_moments(n, molar_mass, T):
    """Number flux onto a wall and pressure, by quadrature over velocities."""
    m = molar_mass / N_A
    vmax = 12 * np.sqrt(k * T / m)
    norm = (m / (2 * np.pi * k * T)) ** 1.5

    def speed_integral(power):
        return quad(lambda v: norm * v**power * np.exp(-m * v * v / (2 * k * T)),
                    0, vmax, epsabs=0, epsrel=1e-10, limit=200)[0]

    def angle_integral(power):
        return 2 * np.pi * quad(lambda a: np.cos(a)**power * np.sin(a),
                                0, np.pi / 2)[0]

    flux = n * speed_integral(3) * angle_integral(1)
    pressure = 2 * m * n * speed_integral(4) * angle_integral(2)
    return flux, pressure


def effusion_pressure(G, molar_mass, T):
    """Pressure that an analyst infers from the mass flux G."""
    return G * np.sqrt(2 * np.pi * R * T / molar_mass)


def tube_transmission(length_over_radius, samples):
    """Monte Carlo transmission of a short round tube with diffuse walls."""
    L = length_over_radius
    rho = np.sqrt(rng.random(samples))
    c2 = rng.random(samples)
    phi = 2 * np.pi * rng.random(samples)
    a = 1 - c2
    b = rho * np.sqrt(a) * np.cos(phi)
    path = (-b + np.sqrt(b * b + a * (1 - rho**2))) / a
    z = path * np.sqrt(c2)
    passed = np.count_nonzero(z >= L)
    z = z[z < L]
    while z.size:
        c2 = rng.random(z.size)
        phi = 2 * np.pi * rng.random(z.size)
        s = np.sqrt(1 - c2)
        uy, uz = s * np.cos(phi), s * np.sin(phi)
        z = z + 2 * np.sqrt(c2) / (c2 + uy**2) * uz
        passed += np.count_nonzero(z >= L)
        z = z[(z > 0) & (z < L)]
    return passed / samples


# Input of the example: round model values
M1, T = 0.130, 320.0
M2 = 2 * M1
diameter, thickness = 0.5e-3, 0.02e-3
mass_loss, duration = 4.0e-6, 10 * 3600.0
area = np.pi * diameter**2 / 4

# Kinetic theory from the velocity distribution, then the mistaken analysis
n_test = 2.0e19
for M in (M1, M2):
    J, p_wall = wall_moments(n_test, M, T)
    assert abs(p_wall / (n_test * k * T) - 1) < 1e-8
    assert abs(J * np.sqrt(2 * np.pi * M / N_A * k * T) / p_wall - 1) < 1e-8
J, p_wall = wall_moments(n_test, M2, T)
p_wrong = effusion_pressure(J * M2 / N_A, M1, T)
ratio_quadrature = p_wrong / p_wall
assert abs(ratio_quadrature - np.sqrt(2)) < 1e-7
assert abs(M1 * ratio_quadrature**2 / M2 - 1) < 1e-7
metal_ratio = (p_wrong / (k * T)) / (2 * n_test)
assert abs(metal_ratio - 1 / np.sqrt(2)) < 1e-7

# Mixed vapour: fluxes and pressures of both species added from quadrature
mixture = {}
for x in (0.0, 0.25, 0.5, 0.9, 1.0):
    J1, p1 = wall_moments((1 - x) * n_test, M1, T) if x < 1 else (0.0, 0.0)
    J2, p2 = wall_moments(x * n_test, M2, T) if x > 0 else (0.0, 0.0)
    G_mix = (J1 * M1 + J2 * M2) / N_A
    mixture[x] = effusion_pressure(G_mix, M1, T) / (p1 + p2)
    assert abs(mixture[x] - (1 + (np.sqrt(2) - 1) * x)) < 1e-7

# Worked example, and a forward run that must return the weighed mass
G = mass_loss / (area * duration)
P = effusion_pressure(G, M2, T)
P_app = effusion_pressure(G, M1, T)
n = P / (k * T)
J_forward, _ = wall_moments(n, M2, T)
mass_forward = J_forward * M2 / N_A * area * duration
assert abs(mass_forward / mass_loss - 1) < 1e-7

# Neglected: collisions near the orifice (rough collision diameter)
collision_diameter = 0.7e-9
v_a, v_b = rng.normal(size=(2, 400000, 3))
relative = np.linalg.norm(v_a - v_b, axis=1).mean()
single = np.linalg.norm(v_a, axis=1).mean()
assert abs(relative / single - np.sqrt(2)) < 0.01  # sampling noise about 0.001
free_path = 1 / (np.sqrt(2) * np.pi * collision_diameter**2 * n)
assert free_path > 10 * diameter

# Neglected: finite thickness of the orifice
samples = 1000000
W = tube_transmission(2 * thickness / diameter, samples)
W_linear = 1 - thickness / diameter
noise = np.sqrt(W * (1 - W) / samples)
assert abs(W - W_linear) < 2 * (thickness / diameter)**2 + 4 * noise

# Neglected: depletion of the vapour, by relaxing the cell to steady flow
sample_area, condensation = 1.0e-4, 0.1
supply = condensation * sample_area
filling = 0.0
for _ in range(2000):
    filling += 0.05 * ((1 - filling) - area / supply * filling)
depletion = area / supply
assert abs(1 / filling - (1 + depletion)) < 1e-9

# Neglected: evaporative cooling with black radiation as the only heating
H_sub = 1.2 * e
power = mass_loss / duration / (M2 / N_A) * H_sub
T_surface = (T**4 - power / (sigma * sample_area))**0.25
cooling = T - T_surface
assert abs(cooling / (power / (4 * sigma * T**3 * sample_area)) - 1) < 0.01
pressure_drop = 1 - np.exp(-H_sub / k * (1 / T_surface - 1 / T))

# Neglected: residual monomer at the same measured mass flux
H_diss, S_diss = 1.2 * e, 1.5e-3 * e
K_diss = bar * np.exp(-H_diss / (k * T) + S_diss / k)
P2 = brentq(lambda p: (P_app - np.sqrt(2) * p)**2 - K_diss * p,
            1e-6 * P_app, P_app / np.sqrt(2), xtol=1e-15)
P1 = P_app - np.sqrt(2) * P2
x_monomer = P1 / (P1 + P2)
ratio_residual = P_app / (P1 + P2)
assert abs(x_monomer / np.sqrt(K_diss / P) - 1) < 0.02
assert abs(ratio_residual - np.sqrt(2)) < 0.01

print("INPUT (round model values)")
print(f"monomer molar mass            {M1*1e3:.0f} g/mol")
print(f"dimer molar mass              {M2*1e3:.0f} g/mol")
print(f"temperature                   {T:.0f} K")
print(f"orifice diameter              {diameter*1e3:.2f} mm")
print(f"mass loss                     {mass_loss*1e6:.1f} mg")
print(f"duration                      {duration/3600:.0f} h")
print("RESULTS")
print(f"orifice area                  {area*1e6:.4f} mm2")
print(f"mass flux G                   {G:.3e} kg/(m2 s)")
print(f"true pressure (dimer mass)    {P:.4f} Pa")
print(f"true pressure (dimer mass)    {P/torr:.3e} Torr")
print(f"apparent pressure (monomer)   {P_app:.4f} Pa")
print(f"apparent pressure (monomer)   {P_app/torr:.3e} Torr")
print(f"ratio from quadrature         {ratio_quadrature:.6f}")
print(f"overestimate                  {100*(P_app/P-1):.1f} %")
print(f"mass from forward run         {mass_forward*1e6:.4f} mg")
print(f"dimer density                 {n*1e-6:.3e} cm^-3")
print(f"metal atoms, true             {2*n*1e-6:.3e} cm^-3")
print(f"metal atoms, mistaken         {P_app/(k*T)*1e-6:.3e} cm^-3")
print(f"metal mistaken/true           {metal_ratio:.4f}")
print(f"molar mass from P_app and P   {M1*ratio_quadrature**2*1e3:.1f} g/mol")
for x, value in mixture.items():
    print(f"P_app/P at dimer fraction {x:.2f} {value:.4f}")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"collision diameter            {collision_diameter*1e9:.1f} nm")
print(f"mean free path                {free_path*1e3:.1f} mm")
print(f"orifice diameter/free path    {100*diameter/free_path:.1f} %")
print(f"orifice thickness             {thickness*1e3:.2f} mm")
print(f"transmission, Monte Carlo     {W:.4f} +- {noise:.4f}")
print(f"transmission, 1 - L/d         {W_linear:.4f}")
print(f"sample area                   {sample_area*1e4:.1f} cm2")
print(f"condensation coefficient      {condensation:.1f}")
print(f"depletion P_eq/P - 1          {100*depletion:.2f} %")
print(f"sublimation enthalpy          {H_sub/e:.1f} eV per dimer")
print(f"evaporative heat flow         {power*1e6:.1f} uW")
print(f"surface cooling               {cooling:.3f} K")
print(f"pressure drop from cooling    {100*pressure_drop:.2f} %")
print(f"dissociation enthalpy         {H_diss/e:.1f} eV per dimer")
print(f"dissociation entropy          {S_diss/e*1e3:.1f} meV/K (at 1 bar)")
print(f"dissociation constant         {K_diss:.2e} Pa")
print(f"residual monomer fraction     {100*x_monomer:.2f} %")
print(f"P_app/P with this monomer     {ratio_residual:.4f}")
print("OK")
```

Printed output:

```
INPUT (round model values)
monomer molar mass            130 g/mol
dimer molar mass              260 g/mol
temperature                   320 K
orifice diameter              0.50 mm
mass loss                     4.0 mg
duration                      10 h
RESULTS
orifice area                  0.1963 mm2
mass flux G                   5.659e-04 kg/(m2 s)
true pressure (dimer mass)    0.1435 Pa
true pressure (dimer mass)    1.076e-03 Torr
apparent pressure (monomer)   0.2029 Pa
apparent pressure (monomer)   1.522e-03 Torr
ratio from quadrature         1.414214
overestimate                  41.4 %
mass from forward run         4.0000 mg
dimer density                 3.248e+13 cm^-3
metal atoms, true             6.496e+13 cm^-3
metal atoms, mistaken         4.593e+13 cm^-3
metal mistaken/true           0.7071
molar mass from P_app and P   260.0 g/mol
P_app/P at dimer fraction 0.00 1.0000
P_app/P at dimer fraction 0.25 1.1036
P_app/P at dimer fraction 0.50 1.2071
P_app/P at dimer fraction 0.90 1.3728
P_app/P at dimer fraction 1.00 1.4142
NEGLECTED EFFECTS (rough inputs)
collision diameter            0.7 nm
mean free path                14.1 mm
orifice diameter/free path    3.5 %
orifice thickness             0.02 mm
transmission, Monte Carlo     0.9617 +- 0.0002
transmission, 1 - L/d         0.9600
sample area                   1.0 cm2
condensation coefficient      0.1
depletion P_eq/P - 1          1.96 %
sublimation enthalpy          1.2 eV per dimer
evaporative heat flow         49.5 uW
surface cooling               0.067 K
pressure drop from cooling    0.90 %
dissociation enthalpy         1.2 eV per dimer
dissociation entropy          1.5 meV/K (at 1 bar)
dissociation constant         4.58e-07 Pa
residual monomer fraction     0.18 %
P_app/P with this monomer     1.4135
OK
```
